# Heat in an Open-Ended RC Interconnect Charged by a Voltage Ramp: test program

```python
# Result under test: a uniform open-ended RC line (total resistance R, total
# capacitance C) driven by a voltage ramp 0 -> V of duration T turns into heat
#   E = R C^2 V^2/(3T) * [1 - (2/5) RC/T + delta],
#   0 < delta <= (2/5)(RC/T) exp(-pi^2 T/(4RC)),
# so that E -> R C^2 V^2/(3T) for T >> RC.
# theta = T/(RC); position s runs from 0 (source) to 1 (open end).
# Independent roads: a discrete ladder propagated in time, and a frequency
# integral with the exact admittance of the line.
import numpy as np
from scipy.linalg import expm
from scipy.integrate import simpson
from scipy.constants import epsilon_0, mu_0, pi


def leading_heat(R, C, T, V):
    return R * C**2 * V**2 / (3 * T)


def series_heat(R, C, T, V, terms=20000):
    """Heat from the sum over the diffusion modes of the line."""
    theta = T / (R * C)
    k = (np.arange(terms) + 0.5) * pi
    bracket = theta + np.expm1(-k**2 * theta) / k**2
    return C * V**2 * 2 / theta**2 * np.sum(bracket / k**4)


def ladder_run(theta, coupling=0.0, neighbour=0.0, N=80, steps=2000):
    """Two coupled ladders, R = C = V = 1 each; line 1 ramps from 0 to 1,
    line 2 from 0 to 'neighbour'. 'coupling' is the part of C between them.
    Returns heat in line 1, work of source 1, and line 1 at the ramp's end."""
    weight = np.full(N, 1.0 / N)
    weight[-1] = 0.5 / N
    G = N * (2 * np.eye(N) - np.eye(N, k=1) - np.eye(N, k=-1))
    G[-1, -1] = N
    pair_inv = np.linalg.inv(np.array([[1, -coupling], [-coupling, 1]]))
    inject = np.zeros((N, 1))
    inject[0, 0] = N
    slopes = np.array([1.0, neighbour]) / theta
    n = 2 * N
    M = np.zeros((n + 2, n + 2))       # state: node voltages, ramp time, 1
    M[:n, :n] = -np.kron(pair_inv, G / weight[:, None])
    M[:n, n] = np.kron(pair_inv, inject / weight[:, None]) @ slopes
    z = np.zeros(n + 2)
    z[-1] = 1.0
    heat = work = 0.0
    profile = None
    for ramping in (True, False):
        M[n, n + 1] = 1.0 if ramping else 0.0
        duration = theta if ramping else 8.0 * (1 + coupling)
        h = duration / steps
        P = expm(M * h)
        path = np.empty((steps + 1, n + 2))
        path[0] = z
        for j in range(steps):
            path[j + 1] = P @ path[j]
        z = path[-1].copy()
        v_in = path[:, n] / theta
        nodes = np.column_stack([v_in, path[:, :N]])
        branch = N * (nodes[:, :-1] - nodes[:, 1:])
        heat += simpson(np.sum(branch**2, axis=1) / N, dx=h)
        end_cap = (slopes[0] - coupling * slopes[1]) / (2 * N)
        current = branch[:, 0] + (end_cap if ramping else 0.0)
        work += simpson(v_in * current, dx=h)
        if ramping:
            profile = nodes[-1].copy()
    return heat, work, profile


def spectral_heat(R, C, T, V, R_driver=0.0, C_load=0.0, L=0.0):
    """Heat in wire and in driver, from the exact line admittance."""
    dx = 0.02
    x = (np.arange(200000) + 0.5) * dx
    w = 2 * x / T
    s = 1j * w
    Z_series = R + s * L
    Z0 = np.sqrt(Z_series / (s * C))
    th = np.tanh(np.sqrt(Z_series * s * C))
    load = s * C_load * Z0
    Y = (load + th) / (Z0 * (1 + load * th))
    I2 = np.abs(Y / (1 + R_driver * Y))**2
    spectrum = V**2 / pi * (np.sin(x) / x)**2 / w**2 * 2 * dx / T
    wire = np.sum(spectrum * I2 * np.real(1 / Y))
    return wire, np.sum(spectrum * I2) * R_driver


# ---- tests in units R = C = V = 1 ----
k = (np.arange(20000) + 0.5) * pi
assert abs(np.sum(k**-4.0) - 1 / 6) < 1e-10
assert abs(np.sum(k**-6.0) - 1 / 15) < 1e-10

worst_ladder = 0.0
for theta in (0.5, 3.0, 12.5):
    heat, work, profile = ladder_run(theta)
    exact = series_heat(1, 1, theta, 1)
    worst_ladder = max(worst_ladder, abs(heat / exact - 1))
    assert abs(work - 0.5 - heat) < 1e-3       # source work = stored + heat
assert worst_ladder < 1e-3                      # ladder and time-step error

# profile at the end of the last ramp (theta = 12.5)
s_nodes = np.linspace(0, 1, len(profile))
lag = (s_nodes - s_nodes**2 / 2) / theta
assert np.max(np.abs(1 - profile - lag)) < 1e-4
s_mid = (s_nodes[1:] + s_nodes[:-1]) / 2
i_mid = -np.diff(profile) / np.diff(s_nodes)
assert np.max(np.abs(i_mid * theta - (1 - s_mid))) < 0.02

# coefficient of the first correction, and approach to the leading law
heat25 = ladder_run(25.0)[0]
coefficient = (1 - heat25 / leading_heat(1, 1, 25.0, 1)) * 25.0
assert abs(coefficient - 0.4) < 5e-3

# bound on the remainder, with the frequency integral as the judge
for theta in (0.5, 1.25, 3.0, 12.5):
    wire = spectral_heat(1, 1, theta, 1)[0]
    assert abs(wire / series_heat(1, 1, theta, 1) - 1) < 1e-5
    ratio = wire / leading_heat(1, 1, theta, 1)
    delta = ratio - (1 - 0.4 / theta)
    bound = 0.4 / theta * np.exp(-pi**2 * theta / 4)
    assert -1e-6 < delta < bound + 1e-6 and ratio < 1

# sudden step: half of C V^2 is lost
assert abs(series_heat(1, 1, 1e-6, 1) - 0.5) < 1e-3

# load and driver at leading order (very slow ramp)
wire, driver = spectral_heat(1, 1, 2000.0, 1, R_driver=1.0)
assert abs(wire * 3 * 2000 - 1) < 5e-3 and abs(driver * 2000 - 1) < 5e-3
wire = spectral_heat(1, 1, 2000.0, 1, C_load=0.5)[0]
assert abs(wire * 3 * 2000 / (1 + 3 * 0.5 + 3 * 0.25) - 1) < 5e-3

# neighbours: opposite, in phase, quiet
f = 0.6
for direction in (-1.0, 1.0):
    heat = ladder_run(12.5, f, direction)[0]
    C_eff = 1 - f * direction
    assert abs(heat / series_heat(1, C_eff, 12.5, 1) - 1) < 1e-3
assert abs(ladder_run(50.0, f, 0.0)[0] * 150 - 1) < 0.03

# ---- worked example: rough typical values, SI inside ----
width, height, gap, length = 50e-9, 100e-9, 50e-9, 100e-6
rho, c_per_m, V, T, T_fast = 4e-8, 0.2e-9, 0.7, 200e-12, 20e-12
k_low, k_oxide = 2.7, 4.0
R = rho * length / (width * height)
C = c_per_m * length
tau = R * C
E0 = leading_heat(R, C, T, V)
E = series_heat(R, C, T, V)
E_spec = spectral_heat(R, C, T, V)[0]
assert abs(E_spec / E - 1) < 1e-5
stored = C * V**2 / 2
fJ = 1e15
C_ox = C * k_oxide / k_low
fast0, fast = leading_heat(R, C, T_fast, V), series_heat(R, C, T_fast, V)

# effects outside the model (rough inputs)
C_load, R_driver, L = 1e-15, 500.0, 100e-12
a = C_load / C
wire_all, driver_all = spectral_heat(R, C, T, V, R_driver, C_load)
L_shift = spectral_heat(R, C, T, V, L=L)[0] - E_spec
assert abs(L_shift / E0 / (L / (R * T)) - 1) < 0.02
drho_dT, warming = 0.007e-8, 80.0
tan_delta = 0.005
omega = pi / T                       # sinusoid whose half period is T
E_diel = C * tan_delta * omega * (V / 2)**2 / 2 * T
J_leak = 1e-9 * 1e4                  # A/m^2
E_leak = J_leak * 2 * height * length * V * T
heat_capacity = 3.4e6 * width * height * length
plate = 2 * epsilon_0 * k_low * (height / gap)

print(f"width, height, gap: {width*1e9:.0f}, {height*1e9:.0f}, {gap*1e9:.0f} nm")
print(f"length: {length*1e6:.0f} um")
print(f"resistivity: {rho*1e8:.1f} uOhm cm")
print(f"capacitance per length: {c_per_m*1e9:.2f} fF/um")
print(f"side-plate part, no fringe: {plate*1e9:.3f} fF/um")
print(f"swing V: {V:.2f} V;  ramp T: {T*1e12:.0f} ps")
print(f"R: {R:.1f} Ohm;  C: {C*1e15:.2f} fF")
print(f"RC: {tau*1e12:.2f} ps;  T/RC: {T/tau:.2f}")
print(f"end-of-ramp source current CV/T: {C*V/T*1e6:.1f} uA")
print(f"far-end lag RCV/(2T): {tau*V/(2*T)*1e3:.1f} mV")
print(f"approximate heat RC^2V^2/(3T): {E0*fJ:.4f} fJ")
print(f"full heat, mode series: {E*fJ:.4f} fJ")
print(f"full heat, frequency integral: {E_spec*fJ:.4f} fJ")
print(f"full/approximate: {E/E0:.4f}")
print(f"(2/5)RC/T: {0.4*tau/T:.4f}")
print(f"stored energy CV^2/2: {stored*fJ:.3f} fJ")
print(f"full heat/stored energy: {E/stored:.4f}")
print(f"fast edge: {T_fast*1e12:.0f} ps;  T/RC: {T_fast/tau:.2f}")
print(f"fast edge, approximate heat: {fast0*fJ:.3f} fJ")
print(f"fast edge, full heat: {fast*fJ:.3f} fJ")
print(f"permittivities low-k, oxide: {k_low:.1f}, {k_oxide:.1f}")
print(f"oxide, approximate heat: {leading_heat(R, C_ox, T, V)*fJ:.4f} fJ")
print(f"oxide, full heat: {series_heat(R, C_ox, T, V)*fJ:.4f} fJ")
print(f"ladder vs series, worst relative error: {worst_ladder:.1e}")
print(f"correction coefficient from ladder: {coefficient:.3f}")
print(f"neighbour share of C: {f:.2f}")
E_opp = series_heat(R, (1 + f) * C, T, V)
E_same = series_heat(R, (1 - f) * C, T, V)
print(f"full heat, neighbours opposite: {E_opp*fJ:.4f} fJ")
print(f"full heat, neighbours in phase: {E_same*fJ:.4f} fJ")
print(f"receiver load: {C_load*1e15:.1f} fF")
print(f"leading load factor on wire heat: {1+3*a+3*a*a:.4f}")
print(f"driver resistance: {R_driver:.0f} Ohm")
print(f"wire heat with driver and load: {wire_all*fJ:.4f} fJ")
print(f"driver heat with driver and load: {driver_all*fJ:.4f} fJ")
print(f"resistivity slope: {drho_dT*1e8:.3f} uOhm cm/K")
print(f"R increase for {warming:.0f} K warming: {drho_dT*warming/rho*100:.1f} %")
print(f"loss tangent: {tan_delta:.3f}")
print(f"dielectric heat of a sinusoid over its half period T: {E_diel*fJ:.4f} fJ")
print(f"inductance: {L*1e12:.0f} pH")
print(f"inductive shift of wire heat: {L_shift/E0*100:.3f} %")
print(f"skin depth at pi/T: {np.sqrt(2*rho/(mu_0*omega))*1e9:.0f} nm")
print(f"mean field V/gap: {V/gap*1e-8:.2f} MV/cm")
print(f"leakage density assumed: {J_leak*1e-4:.0e} A/cm2")
print(f"leakage heat if full V is held for T: {E_leak*fJ:.1e} fJ")
print(f"copper heat capacity: {heat_capacity*1e12:.2f} pJ/K")
print(f"adiabatic warming per ramp: {E/heat_capacity*1e3:.3f} mK")
print("done: every assertion held")
```

Running it gives:

```
width, height, gap: 50, 100, 50 nm
length: 100 um
resistivity: 4.0 uOhm cm
capacitance per length: 0.20 fF/um
side-plate part, no fringe: 0.096 fF/um
swing V: 0.70 V;  ramp T: 200 ps
R: 800.0 Ohm;  C: 20.00 fF
RC: 16.00 ps;  T/RC: 12.50
end-of-ramp source current CV/T: 70.0 uA
far-end lag RCV/(2T): 28.0 mV
approximate heat RC^2V^2/(3T): 0.2613 fJ
full heat, mode series: 0.2530 fJ
full heat, frequency integral: 0.2530 fJ
full/approximate: 0.9680
(2/5)RC/T: 0.0320
stored energy CV^2/2: 4.900 fJ
full heat/stored energy: 0.0516
fast edge: 20 ps;  T/RC: 1.25
fast edge, approximate heat: 2.613 fJ
fast edge, full heat: 1.815 fJ
permittivities low-k, oxide: 2.7, 4.0
oxide, approximate heat: 0.5736 fJ
oxide, full heat: 0.5464 fJ
ladder vs series, worst relative error: 6.9e-05
correction coefficient from ladder: 0.401
neighbour share of C: 0.60
full heat, neighbours opposite: 0.6348 fJ
full heat, neighbours in phase: 0.0413 fJ
receiver load: 1.0 fF
leading load factor on wire heat: 1.1575
driver resistance: 500 Ohm
wire heat with driver and load: 0.2770 fJ
driver heat with driver and load: 0.4949 fJ
resistivity slope: 0.007 uOhm cm/K
R increase for 80 K warming: 14.0 %
loss tangent: 0.005
dielectric heat of a sinusoid over its half period T: 0.0192 fJ
inductance: 100 pH
inductive shift of wire heat: 0.063 %
skin depth at pi/T: 2013 nm
mean field V/gap: 0.14 MV/cm
leakage density assumed: 1e-09 A/cm2
leakage heat if full V is held for T: 2.8e-11 fJ
copper heat capacity: 1.70 pJ/K
adiabatic warming per ramp: 0.149 mK
done: every assertion held
```
